# Magnetic Field Dependence of Telegraph-Noise Times for a Spin-Half Trap: verification in Python

```python
"""
Result under test: a trap that is spinless when empty and spin-half when
filled has mean capture time tau_c (dwell empty) and emission time tau_e
(dwell filled) with
    (tau_c/tau_e)(B) = (tau_c/tau_e)(0) / cosh(x),   x = g muB B / (2 k T),
when the trap level relative to the chemical potential mu is fixed and the
channel, lattice and trap spin are in equilibrium at temperature T.
Symbols: level = (trap energy - mu); capture[s], emission[s] = rates for the
upper and lower spin sublevel s; nu = channel density/(density of states * kT).
Energies are in meV or in units of kT, lengths in nm, as the names say.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)
k_meV = sc.k / sc.e * 1e3
muB_meV = sc.physical_constants["Bohr magneton"][0] / sc.e * 1e3


def fermi(energy_kT):
    return expit(-energy_kT)


def mean_times(capture, emission, up_to_down, down_to_up):
    """Mean dwell times from first-passage equations, not from populations."""
    escape = np.array([[emission[0] + up_to_down, -up_to_down],
                       [-down_to_up, emission[1] + down_to_up]])
    exit_time = np.linalg.solve(escape, np.ones(2))
    total = capture.sum()
    return 1 / total, capture @ exit_time / total


# ---- Spin trace for a field in an arbitrary direction
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
for x_test in (0.3, 1.7, 3.0):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    zeeman = x_test * np.tensordot(direction, pauli, axes=1)
    assert abs(np.trace(expm(-zeeman)) - 2 * np.cosh(x_test)) < 1e-10

# ---- Rates with lattice relaxation: displaced-oscillator overlaps
n_ph, phonon_kT, displacement = 30, 1.5, 1.2
lower = np.diag(np.sqrt(np.arange(1, n_ph)), 1)
overlap2 = expm(displacement * (lower.T - lower)) ** 2
phonon_weight = np.exp(-phonon_kT * np.arange(n_ph))
phonon_weight /= phonon_weight.sum()
number = np.arange(n_ph)
quanta = phonon_kT * (number[:, None] - number[None, :])


def lattice_rates(level_kT):
    occupied = fermi(level_kT + quanta)
    cap = np.sum(overlap2 * phonon_weight[None, :] * occupied)
    emi = np.sum(overlap2 * phonon_weight[:, None] * (1 - occupied))
    return cap, emi


for level_test in (-1.3, 0.4, 2.5):
    cap, emi = lattice_rates(level_test)
    assert abs(cap / emi * np.exp(level_test) - 1) < 1e-9


def lattice_ratio(level_kT, x, tunnel, flip):
    rates = np.array([lattice_rates(level_kT + s * x) for s in (1, -1)])
    tc, te = mean_times(tunnel * rates[:, 0], tunnel * rates[:, 1],
                        flip * np.exp(x), flip * np.exp(-x))
    return tc / te


# ---- The law, with unequal tunnelling and slow to fast spin relaxation
for x_test in (0.2, 1.0, 2.7):
    for flip in (0.0, 0.5, 100.0):
        zero = lattice_ratio(0.8, 0.0, rng.uniform(0.2, 3, 2), flip)
        field = lattice_ratio(0.8, x_test, rng.uniform(0.2, 3, 2), flip)
        assert abs(zero / field / np.cosh(x_test) - 1) < 1e-8

# ---- Worked example: silicon MOSFET, rough typical values
T, g, level, gamma, B_max = 0.5, 2.0, 0.10, 100.0, 2.0
density_cm2, depletion_cm2 = 2e12, 1e11
m_plane, m_normal, valleys = 0.19, 0.916, 2
eps_si, eps_ox, trap_radius_nm, drain_uV = 11.7, 3.9, 1.0, 20.0
kT = k_meV * T
print(f"Temperature {T} K, thermal energy kT = {kT:.5f} meV")
print(f"g = {g}, level above mu = {level:.2f} meV = {level/kT:.3f} kT")
print(f"Tunnel rate Gamma = {gamma:.0f} per s")


def example_rates(x):
    occ = fermi(level / kT + np.array([x, -x]))
    return gamma * occ, gamma * (1 - occ)


ratio_zero = None
for B in (0.0, 0.5, 1.0, 1.5, 2.0):
    x = g * muB_meV * B / (2 * kT)
    cap, emi = example_rates(x)
    results = [mean_times(cap, emi, w * np.exp(x), w * np.exp(-x))
               for w in (0.0, 30.0, 1e5)]
    tc, te = results[1]
    assert max(abs(r[1] / te - 1) for r in results) < 1e-8
    if ratio_zero is None:
        ratio_zero = tc / te
        assert abs(ratio_zero - np.exp(level / kT) / 2) < 1e-8
    assert abs(ratio_zero / (tc / te) / np.cosh(x) - 1) < 1e-8
    print(f"B={B:.1f} T: x={x:.4f}, cosh x={np.cosh(x):.4f}, "
          f"tau_c={tc*1e3:.2f} ms, tau_e={te*1e3:.2f} ms, "
          f"ratio={tc/te:.4f}")
x_max, ratio_max = x, tc / te
divisor = np.cosh(x_max)
print(f"Zeeman splitting at 2 T = {g*muB_meV*B_max:.4f} meV")
print(f"Equivalent level lowering at 2 T = {kT*np.log(divisor):.4f} meV")
print(f"Strong-field form exp(x)/2 at 2 T = {np.exp(x_max)/2:.4f}")

# ---- Random telegraph record at the largest field
cap, emi = example_rates(x_max)
flips = 30.0 * np.array([np.exp(x_max), np.exp(-x_max)])
cycles, time_empty, time_filled = 100000, 0.0, 0.0
prob_upper = cap[0] / cap.sum()
for _ in range(cycles):
    time_empty += rng.exponential(1 / cap.sum())
    spin = 0 if rng.random() < prob_upper else 1
    while True:
        leave = emi[spin] + flips[spin]
        time_filled += rng.exponential(1 / leave)
        if rng.random() * leave < emi[spin]:
            break
        spin = 1 - spin
simulated = time_empty / time_filled
# statistical error is near 0.5 percent; the band is about five times that
assert abs(simulated / ratio_max - 1) < 0.025
print(f"Simulated ratio at 2 T, {cycles} cycles = {simulated:.3f}")

# ---- Driven spin flips, equal both ways, break the law
tc_s, te_s = mean_times(cap, emi, 1e7, 1e7)
assert abs(tc_s / te_s / ratio_max - 1) > 0.2
print(f"Saturated spin resonance at 2 T: tau_e = {te_s*1e3:.2f} ms, "
      f"ratio = {tc_s/te_s:.4f}")
x_room = g * muB_meV * B_max / (2 * k_meV * 300)
print(f"At 300 K and 2 T: cosh x - 1 = {np.cosh(x_room)-1:.2e}")

# ---- Channel held at fixed density instead of fixed mu
dos_cm2_meV = (valleys * m_plane * sc.m_e / (np.pi * sc.hbar**2)
               * sc.e * 1e-3 * 1e-4)
mu_zero = density_cm2 / dos_cm2_meV
print(f"Channel density = {density_cm2:.1e} cm^-2, masses "
      f"{m_plane} and {m_normal}, valleys {valleys}")
print(f"Density of states = {dos_cm2_meV:.4e} per meV cm^2")
print(f"Fermi energy = {mu_zero:.3f} meV = {mu_zero/kT:.1f} kT")


def mu_numeric(nu, x):
    def excess(eta):
        return 0.5 * (np.logaddexp(0, eta - x)
                      + np.logaddexp(0, eta + x)) - nu
    return brentq(excess, -40, nu + 40, xtol=1e-13)


def mu_formula(nu, x):
    c = np.cosh(x)
    return np.log(-c + np.sqrt(c * c + np.expm1(2 * nu)))


surviving = []
for nu in (1e-3, 1.0, mu_zero / kT):
    for x_test in (0.0, x_max):
        assert abs(mu_numeric(nu, x_test) - mu_formula(nu, x_test)) < 1e-8
    shift = mu_numeric(nu, x_max) - mu_numeric(nu, 0.0)
    surviving.append(divisor * np.exp(shift))
    print(f"Fixed density, nu={nu:.3g}: ratio divided by "
          f"{surviving[-1]:.4f} at 2 T")
assert abs(surviving[0] - 1) < 0.01
assert abs(surviving[-1] / divisor - 1) < 1e-8

# ---- Orbital effect of the in-plane field on the channel
# The well is a frozen triangle. A self-consistent well can reverse the sign
# of the net shift, so only its smallness against kT carries over.
kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18
well_field = sc.e * (depletion_cm2 + density_cm2 / 2) * 1e4 / (
    eps_si * sc.epsilon_0)
slope = well_field * 1e-9 * 1e3
inv_l2 = sc.e * B_max / sc.hbar * 1e-18
points, width = 1500, 30.0
dz = width / (points + 1)
z = dz * np.arange(1, points + 1)
hop = -kin / m_normal / dz**2 * np.ones(points - 1)
diag0 = 2 * kin / m_normal / dz**2 + slope * z
energy, states = eigh_tridiagonal(diag0, hop, select="i",
                                  select_range=(0, 15))
z_elements = states.T @ (z * states[:, 0])
z_mean = z_elements[0]
variance = states[:, 0]**2 @ (z - z_mean)**2


def orbital_change(k_nm):
    diag = diag0 + kin / m_plane * (k_nm + (z - z_mean) * inv_l2)**2
    e_field = eigh_tridiagonal(diag, hop, eigvals_only=True,
                               select="i", select_range=(0, 0))[0]
    return e_field - energy[0] - kin / m_plane * k_nm**2


k_fermi = np.sqrt(mu_zero * m_plane / kin)
angles = 2 * np.pi * (np.arange(16) + 0.5) / 16
mu_orbital = np.mean([orbital_change(k_fermi * np.cos(a)) for a in angles])
diamagnetic = kin / m_plane * inv_l2**2 * variance
response = np.sum(z_elements[1:]**2 / (energy[1:] - energy[0]))
mass_term = mu_zero * 2 * kin / m_plane * inv_l2**2 * response
assert abs(orbital_change(0.0) / diamagnetic - 1) < 0.01
assert abs(mu_orbital - (diamagnetic - mass_term)) < 0.02 * diamagnetic
print(f"Depletion charge density = {depletion_cm2:.1e} cm^-2, "
      f"well field = {well_field*1e-8:.3f} MV/cm")
print(f"Triangular-well rms thickness = {np.sqrt(variance):.3f} nm")
print(f"Diamagnetic rise at 2 T = {diamagnetic:.6f} meV")
print(f"Mass-enhancement term at 2 T = {mass_term:.6f} meV")
print(f"Net orbital shift of mu, frozen triangular well = {mu_orbital:.6f} meV "
      f"= {mu_orbital/kT:.4f} kT")
trap_shift = kin / 4 * inv_l2**2 * trap_radius_nm**2
print(f"Orbital shift of trap, free mass, radius {trap_radius_nm} nm = "
      f"{trap_shift:.2e} meV = {trap_shift/kT:.1e} kT")


# ---- Landau levels: perpendicular field and slight tilt
def landau_shift(B_perp):
    spacing = 2 * muB_meV * B_perp / m_plane
    ladder = spacing * (np.arange(int(2.5 * mu_zero / spacing) + 5) + 0.5)

    def excess(mu):
        filled = sum(fermi((ladder - mu) / kT + s * x_max).sum()
                     for s in (1, -1))
        return 0.5 * spacing * filled - mu_zero
    return spacing, brentq(excess, mu_zero - 2, mu_zero + 2, xtol=1e-12)


space_perp, mu_perp = landau_shift(B_max)
space_tilt, mu_tilt = landau_shift(B_max * np.sin(np.radians(1.0)))
assert abs(mu_perp - mu_zero) > kT
assert abs(mu_tilt - mu_zero) < 0.01 * kT
print(f"Perpendicular 2 T: Landau spacing = {space_perp:.3f} meV, "
      f"mu shift = {(mu_perp-mu_zero)/kT:.2f} kT")
print(f"Tilt of 1 degree: Landau spacing = {space_tilt:.4f} meV, "
      f"|mu shift| below 0.01 kT: {abs(mu_tilt-mu_zero) < 0.01*kT}")

# ---- Electron heating by the drain bias, no phonon cooling
bias_kT = drain_uV * 1e-3 / kT
lorenz = np.pi**2 / 3


def heat(s, y):
    return np.vstack([y[1], -(bias_kT**2 / lorenz + y[1]**2) / y[0]])


def ends(left, right):
    return np.array([left[0] - 1, right[0] - 1])


mesh = np.linspace(0, 1, 41)
profile = solve_bvp(heat, ends, mesh,
                    np.vstack([np.ones(41), np.zeros(41)]), tol=1e-8)
assert profile.success
hot = profile.sol(0.5)[0]
assert abs(hot - np.sqrt(1 + 3 * bias_kT**2 / (4 * np.pi**2))) < 1e-6
hot_divisor = np.cosh(x_max / hot)
print(f"Drain bias {drain_uV:.0f} uV: mid-channel T = {hot*T:.4f} K")
print(f"Divisor at that T = {hot_divisor:.4f}, change "
      f"{100*(hot_divisor/divisor-1):.2f} percent")

# ---- Double occupancy
charging = sc.e / (4 * np.pi * sc.epsilon_0 * eps_ox
                   * trap_radius_nm * 1e-9) * 1e3
print(f"Rough charging energy = {charging:.0f} meV = "
      f"{charging/kT:.0f} kT")
print("verified")
```

It prints:

```
Temperature 0.5 K, thermal energy kT = 0.04309 meV
g = 2.0, level above mu = 0.10 meV = 2.321 kT
Tunnel rate Gamma = 100 per s
B=0.0 T: x=0.0000, cosh x=1.0000, tau_c=55.92 ms, tau_e=10.98 ms, ratio=5.0924
B=0.5 T: x=0.6717, cosh x=1.2342, tau_c=47.85 ms, tau_e=11.60 ms, ratio=4.1261
B=1.0 T: x=1.3434, cosh x=2.0466, tau_c=33.51 ms, tau_e=13.47 ms, ratio=2.4883
B=1.5 T: x=2.0151, cosh x=3.8175, tau_c=22.88 ms, tau_e=17.15 ms, ratio=1.3340
B=2.0 T: x=2.6869, cosh x=7.3768, tau_c=16.75 ms, tau_e=24.26 ms, ratio=0.6903
Zeeman splitting at 2 T = 0.2315 meV
Equivalent level lowering at 2 T = 0.0861 meV
Strong-field form exp(x)/2 at 2 T = 7.3427
Simulated ratio at 2 T, 100000 cycles = 0.692
Saturated spin resonance at 2 T: tau_e = 14.26 ms, ratio = 1.1747
At 300 K and 2 T: cosh x - 1 = 1.00e-05
Channel density = 2.0e+12 cm^-2, masses 0.19 and 0.916, valleys 2
Density of states = 1.5874e+11 per meV cm^2
Fermi energy = 12.599 meV = 292.4 kT
Fixed density, nu=0.001: ratio divided by 1.0005 at 2 T
Fixed density, nu=1: ratio divided by 1.8076 at 2 T
Fixed density, nu=292: ratio divided by 7.3768 at 2 T
Depletion charge density = 1.0e+11 cm^-2, well field = 0.170 MV/cm
Triangular-well rms thickness = 0.939 nm
Diamagnetic rise at 2 T = 0.001633 meV
Mass-enhancement term at 2 T = 0.000960 meV
Net orbital shift of mu, frozen triangular well = 0.000673 meV = 0.0156 kT
Orbital shift of trap, free mass, radius 1.0 nm = 8.79e-05 meV = 2.0e-03 kT
Perpendicular 2 T: Landau spacing = 1.219 meV, mu shift = 2.57 kT
Tilt of 1 degree: Landau spacing = 0.0213 meV, |mu shift| below 0.01 kT: True
Drain bias 20 uV: mid-channel T = 0.5041 K
Divisor at that T = 7.2197, change -2.13 percent
Rough charging energy = 369 meV = 8569 kT
verified
```
